# Multiphonon Capture with a Separate, Undisplaced Promoting Mode: a numerical check

```python
"""
Result under test: multiphonon capture with an undisplaced promoting mode.
  k = (2 pi/hbar) g^2 [ (n+1) F(D-w) + n F(D+w) ]
D : zero-phonon energy released by capture      w : promoting quantum
n : thermal occupation of the promoting mode    g : coupling, V = g (a + a^dagger)
F(E) : thermal Franck-Condon density for giving energy E to the accepting modes,
       here one mode (quantum W, Huang-Rhys factor S) and soft classical modes
       (relaxation energy L).
Energies are in eV, times inside the integrals in hbar/eV.
Parameters are round values in the rough regime of a deep trap in TiO2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import iv

KB = const.k / const.e
HBAR = const.hbar / const.e
D, W, S, L, w = 1.0, 0.10, 4.0, 0.10, 0.05
g = 0.010
VOLUME_CM3 = 1e-21


def occupation(quantum, kT):
    return 1.0 / np.expm1(quantum / kT)


def soft_gaussian(E, kT):
    return np.exp(-(E - L) ** 2 / (4 * L * kT)) / np.sqrt(4 * np.pi * L * kT)


def line_weights(kT):
    p = np.arange(-40, 61)
    N = occupation(W, kT)
    weights = (np.exp(-S * (2 * N + 1)) * np.exp(p * W / (2 * kT))
               * iv(np.abs(p), S / np.sinh(W / (2 * kT))))
    return p, weights


def F(E, kT):
    p, weights = line_weights(kT)
    E = np.asarray(E, dtype=float)
    return soft_gaussian(E[..., None] - p * W, kT) @ weights


def split(E, kT):
    n = occupation(w, kT)
    return (n + 1) * F(E - w, kT) + n * F(E + w, kT)


# ---- explicit two-mode states: promoting (first) and accepting (second) ----
NP, NA = 14, 50


def lowering(size):
    return np.diag(np.sqrt(np.arange(1.0, size)), 1)


a_p, a_a = lowering(NP), lowering(NA)
q_prom = np.kron(a_p + a_p.T, np.eye(NA))
p_prom = np.kron(a_p.T - a_p, np.eye(NA))
q_acc = np.kron(np.eye(NP), a_a + a_a.T)
unit = np.eye(NP * NA)
E_init = (w * np.arange(NP)[:, None] + W * np.arange(NA)[None, :]).ravel()


def final_states(S_prom=0.0, freq_ratio=1.0):
    """Eigenstates of the trap-state vibrations in the initial number basis."""
    x = a_p + a_p.T
    # a larger basis for x^2 avoids a wrong last diagonal element
    big = lowering(NP + 1)
    x2 = ((big + big.T) @ (big + big.T))[:NP, :NP]
    h_prom = (np.diag(w * np.arange(NP)) + w * np.sqrt(S_prom) * x
              + w * (freq_ratio ** 2 - 1) / 4 * x2)
    h_acc = np.diag(W * np.arange(NA)) + W * np.sqrt(S) * (a_a + a_a.T)
    H = np.kron(h_prom, np.eye(NA)) + np.kron(np.eye(NP), h_acc)
    energy, vectors = np.linalg.eigh(H)
    return energy - energy[0], vectors


def explicit_rate(operator, states, E, kT, reverse=False):
    """Golden-rule sum over all pairs of states, in units of 2 pi g^2/hbar."""
    E_fin, U = states
    strength = (U.T @ operator) ** 2
    gap = E_fin[:, None] - E_init[None, :]
    if reverse:
        prob = np.exp(-E_fin / kT)
        prob /= prob.sum()
        return np.sum(prob[:, None] * strength * soft_gaussian(-E + gap, kT))
    prob = np.exp(-E_init / kT)
    prob /= prob.sum()
    return np.sum(prob[None, :] * strength * soft_gaussian(E - gap, kT))


kT = KB * 300.0
plain = final_states()
worst = 0.0
for T in (300.0, 450.0):
    for E in (0.4, 1.0, 1.2):
        ratio = explicit_rate(q_prom, plain, E, KB * T) / split(E, KB * T)
        worst = max(worst, abs(ratio - 1))
assert worst < 1e-5

# momentum coupling gives the same split
assert abs(explicit_rate(p_prom, plain, D, kT) / split(D, kT) - 1) < 1e-5
# other couplings add with no cross term with the promoting coordinate
rest = q_acc + 0.7 * unit
together = explicit_rate(q_prom + rest, plain, D, kT)
apart = explicit_rate(q_prom, plain, D, kT) + explicit_rate(rest, plain, D, kT)
assert abs(together / apart - 1) < 1e-8
# reverse process and detailed balance
back = explicit_rate(q_prom, plain, D, kT, reverse=True)
assert abs(back / split(-D, kT) - 1) < 1e-5
assert abs(back / (split(D, kT) * np.exp(-D / kT)) - 1) < 1e-5

# ---- sum rule and mean of the line shape ----
grid = np.linspace(-2.0, 4.0, 6001)
step = grid[1] - grid[0]
F_grid = F(grid, kT)
mean_F = np.sum(grid * F_grid) * step
assert abs(np.sum(F_grid) * step - 1) < 1e-8
assert abs(mean_F - (S * W + L)) < 1e-8
assert abs(np.sum(split(grid, kT)) * step - 1 / np.tanh(w / (2 * kT))) < 1e-7

# ---- time-domain road ----
t = np.arange(-400.0, 400.0, 0.25)
N_acc = occupation(W, kT)
G_acc = np.exp(-S * (2 * N_acc + 1) + S * (N_acc + 1) * np.exp(-1j * W * t)
               + S * N_acc * np.exp(1j * W * t))
G_soft = np.exp(-1j * L * t - L * kT * t ** 2)
levels = w * np.arange(40)
prob40 = np.exp(-levels / kT)
prob40 /= prob40.sum()
a40 = lowering(40)
phase = np.exp(-1j * np.outer(t, levels))
C_prom = np.sum(((phase.conj() * prob40) @ (a40 + a40.T) ** 2) * phase, axis=1)
n = occupation(w, kT)
C_formula = (n + 1) * np.exp(-1j * w * t) + n * np.exp(1j * w * t)
assert np.max(np.abs(C_prom - C_formula)) < 1e-9


def fourier(G, E):
    return np.real(np.sum(np.exp(1j * E * t) * G)) * 0.25 / (2 * np.pi)


assert abs(fourier(G_acc * G_soft, D) / F(D, kT) - 1) < 1e-7
assert abs(fourier(C_prom * G_acc * G_soft, D) / split(D, kT) - 1) < 1e-7


# ---- soft modes treated as quantum modes in a band of energies ----
def quantum_soft(low, high):
    x, weight = np.polynomial.legendre.leggauss(40)
    e = (low + high) / 2 + (high - low) / 2 * x
    huang = L * weight / 2 / e
    coth = 1 / np.tanh(e / (2 * kT))
    angle = np.outer(t, e)
    return np.exp(-(1 - np.cos(angle)) @ (huang * coth)
                  - 1j * np.sin(angle) @ huang)


slow = fourier(C_prom * G_acc * quantum_soft(0.0005, 0.002), D) / split(D, kT)
assert abs(slow - 1) < 5e-3
band = fourier(C_prom * G_acc * quantum_soft(0.005, 0.020), D) / split(D, kT)

# ---- golden rule on one level coupled to a dense ladder ----
spacing, v = 0.02, 0.02
ladder = spacing * np.arange(-400, 401)
H = np.diag(np.concatenate(([0.0], ladder)))
H[0, 1:] = H[1:, 0] = v
e_lad, u_lad = np.linalg.eigh(H)
survival = abs(np.sum(u_lad[0] ** 2 * np.exp(-1j * e_lad * 10.0))) ** 2
golden = np.exp(-2 * np.pi * v ** 2 / spacing * 10.0)
assert abs(survival / golden - 1) < 0.02

# ---- sizes of neglected effects ----
base = split(D, kT)
displaced = explicit_rate(q_prom, final_states(S_prom=0.1), D, kT) / base
softened = explicit_rate(q_prom, final_states(freq_ratio=0.9), D, kT) / base
acc_promotes = explicit_rate(q_acc, plain, D, kT) / base
assert abs(displaced - 1) > 0.01   # the no-displacement condition matters


def maxwell(function):
    # energy x*kT with x = s^2 removes the square-root end point
    return quad(lambda s: 4 / np.sqrt(np.pi) * s * s * np.exp(-s * s)
                * function(s * s * kT), 0, 7)[0]


kinetic = maxwell(lambda e: float(split(D + e, kT))) / base

RY = const.physical_constants['Rydberg constant times hc in eV'][0]
EPS_R, MASS = 100.0, 1.0


def coulomb_factor(e):
    y = 2 * np.pi * np.sqrt(RY * MASS / EPS_R ** 2 / max(e, 1e-12))
    return y / (-np.expm1(-y))


eta = np.sqrt(RY * MASS / EPS_R ** 2 / kT)
wave = abs(mp.coulombf(0, -eta, mp.mpf('1e-6')) / mp.mpf('1e-6')) ** 2
assert abs(float(wave) / coulomb_factor(kT) - 1) < 1e-4
attraction = maxwell(coulomb_factor)


def wkb_exponent(e, field, mass):
    """Twice the decay integral under a triangular barrier; field in V/m."""
    return (4 * np.sqrt(2 * mass * const.m_e) * (e * const.e) ** 1.5
            / (3 * const.hbar * const.e * field))


def decay_constant(x, e, field, mass):
    return np.sqrt(2 * mass * const.m_e * const.e
                   * max(e - field * x, 0.0)) / const.hbar


width_m = 0.2 / 1e8
direct = 2 * width_m * quad(
    lambda y: decay_constant(y * width_m, 0.2, 1e8, 1.0), 0, 1)[0]
assert abs(direct / wkb_exponent(0.2, 1e8, 1.0) - 1) < 1e-5


def field_factor(field, mass):
    def integrand(u):
        return (np.exp(u - wkb_exponent(u * kT, field, mass))
                * float(split(D - u * kT, kT)) / base)
    return 1 + quad(integrand, 0, D / kT, limit=200)[0]


Nc = 2 * (MASS * const.m_e * const.k * 300.0
          / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6
density = 1e18

# ---- printed numbers ----
print("INPUT (round values, rough regime of a deep trap in TiO2)")
print(f"released energy D = {D:.2f} eV")
print(f"accepting quantum W = {W:.2f} eV, Huang-Rhys factor S = {S:.1f}")
print(f"soft-mode relaxation energy L = {L:.2f} eV")
print(f"promoting quantum w = {w:.2f} eV")
print(f"coupling g = {g*1e3:.1f} meV in volume {VOLUME_CM3*1e21:.1f} nm^3")
print("AT 300 K")
print(f"kT = {kT:.5f} eV")
print(f"promoting occupation n = {n:.5f}, accepting N = {N_acc:.5f}")
print(f"mean of F = {mean_F:.4f} eV")
width = np.sqrt(2 * L * kT)
print(f"soft-mode line width (standard deviation) = {width:.4f} eV")
print(f"F(D-w) = {F(D-w, kT):.5e} per eV")
print(f"F(D)   = {F(D, kT):.5e} per eV")
print(f"F(D+w) = {F(D+w, kT):.5e} per eV")
print(f"(n+1)F(D-w) = {(n+1)*F(D-w, kT):.5e} per eV")
print(f"n F(D+w)    = {n*F(D+w, kT):.5e} per eV")
print(f"bracket     = {base:.5e} per eV")
unshifted = (2 * n + 1) * F(D, kT)
print(f"unshifted (2n+1)F(D) = {unshifted:.5e} per eV")
print(f"unshifted / split = {unshifted/base:.4f}")
prefactor = 2 * np.pi * g ** 2 / HBAR
print(f"prefactor 2 pi g^2/hbar = {prefactor:.4e} eV/s")
print("TEMPERATURE: T(K), n, absorption share, k(1/s), C(cm^3/s)")
for T in (300.0, 358.0, 450.0):
    kt = KB * T
    nT, total = occupation(w, kt), split(D, kt)
    share = nT * F(D + w, kt) / total
    k = prefactor * total
    print(f"{T:.0f}  {nT:.4f}  {share:.4f}  {k:.4e}  {k*VOLUME_CM3:.4e}")
print("CHECKS")
print(f"largest relative gap, state sum vs split = {worst:.1e}")
print(f"ladder survival = {survival:.4f}, golden rule = {golden:.4f}")
print(f"reverse/forward = {back/base:.4e}, exp(-D/kT) = {np.exp(-D/kT):.4e}")
print("NEGLECTED EFFECTS AT 300 K (factor on the rate unless stated)")
print(f"promoting mode displaced, factor 0.1: {displaced:.4f}")
print(f"promoting mode 10% softer in trap: {softened:.4f}")
print(f"accepting mode promotes with same g, added rate/base: {acc_promotes:.3f}")
print(f"soft modes quantum, band 5-20 meV: {band:.4f}")
print(f"thermal kinetic energy of electron: {kinetic:.4f}")
print(f"attraction, charge +1, eps_r {EPS_R:.0f}, mass {MASS:.1f}: {attraction:.3f}")
for field_MV, mass in ((0.01, 1.0), (0.1, 1.0), (0.1, 0.6), (1.0, 1.0), (1.0, 0.6)):
    factor = field_factor(field_MV * 1e8, mass)
    print(f"tunnelling, upper estimate, {field_MV} MV/cm, mass {mass}: {factor:.3g}")
print(f"band density of states Nc = {Nc:.3e} cm^-3")
print(f"degeneracy ratio at {density:.0e} cm^-3 = {density/Nc:.4f}")
print(f"hbar k / line width = {HBAR*prefactor*base/width:.2e}")
print("PASS")
```

It prints:

```
INPUT (round values, rough regime of a deep trap in TiO2)
released energy D = 1.00 eV
accepting quantum W = 0.10 eV, Huang-Rhys factor S = 4.0
soft-mode relaxation energy L = 0.10 eV
promoting quantum w = 0.05 eV
coupling g = 10.0 meV in volume 1.0 nm^3
AT 300 K
kT = 0.02585 eV
promoting occupation n = 0.16898, accepting N = 0.02134
mean of F = 0.5000 eV
soft-mode line width (standard deviation) = 0.0719 eV
F(D-w) = 2.38694e-01 per eV
F(D)   = 1.62037e-01 per eV
F(D+w) = 1.07226e-01 per eV
(n+1)F(D-w) = 2.79029e-01 per eV
n F(D+w)    = 1.81194e-02 per eV
bracket     = 2.97149e-01 per eV
unshifted (2n+1)F(D) = 2.16801e-01 per eV
unshifted / split = 0.7296
prefactor 2 pi g^2/hbar = 9.5458e+11 eV/s
TEMPERATURE: T(K), n, absorption share, k(1/s), C(cm^3/s)
300  0.1690  0.0610  2.8365e+11  2.8365e-10
358  0.2465  0.0833  3.2726e+11  3.2726e-10
450  0.3801  0.1166  4.1321e+11  4.1321e-10
CHECKS
largest relative gap, state sum vs split = 5.3e-07
ladder survival = 0.2856, golden rule = 0.2846
reverse/forward = 1.5876e-17, exp(-D/kT) = 1.5876e-17
NEGLECTED EFFECTS AT 300 K (factor on the rate unless stated)
promoting mode displaced, factor 0.1: 1.0620
promoting mode 10% softer in trap: 0.9497
accepting mode promotes with same g, added rate/base: 2.934
soft modes quantum, band 5-20 meV: 1.0030
thermal kinetic energy of electron: 0.7586
attraction, charge +1, eps_r 100, mass 1.0: 2.077
tunnelling, upper estimate, 0.01 MV/cm, mass 1.0: 1.11
tunnelling, upper estimate, 0.1 MV/cm, mass 1.0: 1.71
tunnelling, upper estimate, 0.1 MV/cm, mass 0.6: 1.93
tunnelling, upper estimate, 1.0 MV/cm, mass 1.0: 154
tunnelling, upper estimate, 1.0 MV/cm, mass 0.6: 1.05e+03
band density of states Nc = 2.509e+19 cm^-3
degeneracy ratio at 1e+18 cm^-3 = 0.0398
hbar k / line width = 2.60e-03
PASS
```
